**Ligand exchange of aluminium chloride and methyl groups with water**

The program compares AlH₂X + H₂O → AlH₂OH + HX for X = Cl and CH₃ at 500 K, where K is the equilibrium constant, θ the exchanged fraction of sites and r the ratio p(HX)/p(H₂O). It finds ΔG° = 19.9 kJ/mol for chloride and −147.1 kJ/mol for methyl, so the chloride is closer to thermoneutral but uphill in this model. It asserts this ordering for both the enthalpy and the free energy. The equilibrium laws are asserted against direct minimization of the free energy, and the swept-gas dose θ + [−θ − ln(1 − θ)]/K against separately equilibrated small pulses, to within 1%. Further assertions compare the HCl partition function with sums over quantum levels, the HCl frequency with finite differences of the energy, and the density-fitted HCl energy with an unfitted one. For well-mixed gas, the output gives a water dose for 99% exchange of about 436 molecules per site for chloride and 0.99 for methyl. The chloride dose is only a rough estimate: changes of a few kJ/mol in the reaction energy with basis set and geometry move it between roughly 300 and 1000. It also shows that a thermoneutral step releasing HCl from two surface groups is almost complete at 1 bar, because of the free energy of the released gas.

## Check in Python

```python
# Result under test: exchange M-X + H2O -> M-OH + HX lies nearer to
# thermoneutral for X = Cl than for X = CH3, so byproduct matters more for Cl.
# K: equilibrium constant; theta: exchanged fraction of sites;
# r = p(HX)/p(reactant gas); dose: reactant molecules supplied per site.
# Swept-gas law: dose = theta + (-theta - ln(1-theta))/K.
# Model metal group: AlH2. Internal units: hartree, bohr, electron mass.
import os
for variable in ('OMP_NUM_THREADS', 'OPENBLAS_NUM_THREADS',
                 'MKL_NUM_THREADS'):
    os.environ[variable] = '1'
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, scf, mp, lib

lib.num_threads(1)
HARTREE = sc.physical_constants['Hartree energy'][0]
BOHR = sc.physical_constants['Bohr radius'][0]
ANG = 1e-10 / BOHR
AMU = sc.atomic_mass / sc.m_e
KB = sc.k / HARTREE
KJ = HARTREE * sc.N_A / 1000
BAR = 1e5 * BOHR**3 / HARTREE
WAVENUMBER = HARTREE / (sc.h * sc.c * 100)
T = 500.0
RT = sc.R * T / 1000

RADIUS = {'H': 0.32, 'C': 0.76, 'O': 0.66, 'Cl': 1.00, 'Al': 1.21}
CORE = {'H': 0, 'C': 1, 'O': 1, 'Cl': 5, 'Al': 5}
# 3-21G with one d shell added to every heavy atom
D_EXPONENT = {'C': 0.8, 'O': 0.8, 'Al': 0.325, 'Cl': 0.75}
SMALL = {'H': gto.basis.load('3-21g', 'H')}
for element, exponent in D_EXPONENT.items():
    SMALL[element] = (list(gto.basis.load('3-21g', element))
                      + [[2, [exponent, 1.0]]])

# Starting geometries in angstrom: elements, positions, total symmetry number
START = {
    'H2O': (['O', 'H', 'H'],
            [[0, 0, 0], [0.754, 0, 0.573], [-0.754, 0, 0.573]], 2),
    'HCl': (['Cl', 'H'], [[0, 0, 0], [0, 0, 1.27]], 1),
    'CH4': (['C', 'H', 'H', 'H', 'H'],
            [[0, 0, 0], [0.6253, 0.6253, 0.6253], [-0.6253, -0.6253, 0.6253],
             [-0.6253, 0.6253, -0.6253], [0.6253, -0.6253, -0.6253]], 12),
    'AlH2Cl': (['Al', 'Cl', 'H', 'H'],
               [[0, 0, 0], [0, 0, 2.10], [1.395, 0, -0.742],
                [-1.395, 0, -0.742]], 2),
    'AlH2OH': (['Al', 'O', 'H', 'H', 'H'],
               [[0, 0, 0], [0, 0, 1.69], [1.395, 0, -0.742],
                [-1.395, 0, -0.742], [0.774, 0, 2.232]], 1),
    'AlH2CH3': (['Al', 'C', 'H', 'H', 'H', 'H', 'H'],
                [[0, 0, 0], [0, 0, 1.975], [1.37, 0, -0.80],
                 [-1.37, 0, -0.80], [0, 1.016, 2.365],
                 [0.880, -0.508, 2.365], [-0.880, -0.508, 2.365]], 6),
}


def hartree_fock(elements, xyz, basis, spin=0, guess=None, fitted=False):
    if isinstance(basis, dict):
        basis = {e: basis[e] for e in set(elements)}
    mol = gto.M(atom=list(zip(elements, np.asarray(xyz).tolist())),
                unit='Bohr', basis=basis, spin=spin, verbose=0)
    field = scf.UHF(mol) if spin else scf.RHF(mol)
    if fitted:
        field = field.density_fit()
    field.conv_tol = 1e-10
    field.kernel(dm0=guess)
    assert field.converged
    return field


def model_hessian(elements, xyz):
    size = len(elements)
    hessian = 0.01 * np.eye(3 * size)
    for i in range(size):
        for j in range(i):
            d = xyz[i] - xyz[j]
            length = np.linalg.norm(d)
            limit = 1.25 * ANG * (RADIUS[elements[i]] + RADIUS[elements[j]])
            if length < limit:
                k = 0.18 if 'Al' in (elements[i], elements[j]) else 0.45
            else:
                k = 0.04
            u = np.zeros((size, 3))
            u[i], u[j] = d / length, -d / length
            hessian += k * np.outer(u.ravel(), u.ravel())
    return hessian


def relax(elements, start):
    """Quasi-Newton minimization with analytic HF gradients."""
    xyz = np.array(start, float) * ANG
    hessian = model_hessian(elements, xyz)
    guess = old_gradient = step = None
    for _ in range(40):
        field = hartree_fock(elements, xyz, SMALL, guess=guess)
        guess = field.make_rdm1()
        gradient = field.nuc_grad_method().kernel().ravel()
        if np.max(abs(gradient)) < 3e-4:
            return field, xyz
        if step is not None:
            y = gradient - old_gradient
            hs = hessian @ step
            if y @ step > 1e-10:
                hessian += (np.outer(y, y) / (y @ step)
                            - np.outer(hs, hs) / (step @ hs))
        step = -np.linalg.solve(hessian, gradient)
        step *= min(1.0, 0.3 / np.max(abs(step)))
        old_gradient = gradient
        xyz = xyz + step.reshape(-1, 3)
    raise AssertionError('geometry not converged')


def vibrations(field, xyz, mass):
    """Signed harmonic frequencies after removing translation and rotation."""
    size = len(mass)
    h = field.Hessian().kernel().transpose(0, 2, 1, 3)
    h = h.reshape(3 * size, 3 * size)
    root = np.repeat(np.sqrt(mass), 3)
    h = (h + h.T) / 2 / np.outer(root, root)
    centred = xyz - mass @ xyz / mass.sum()
    rigid = []
    for axis in np.eye(3):
        rigid.append((np.sqrt(mass)[:, None] * axis).ravel())
        rigid.append((np.sqrt(mass)[:, None]
                      * np.cross(axis, centred)).ravel())
    u, s, _ = np.linalg.svd(np.array(rigid).T, full_matrices=True)
    inner = u[:, np.sum(s > 1e-6 * s[0]):]
    value = np.linalg.eigvalsh(inner.T @ h @ inner)
    return np.sign(value) * np.sqrt(abs(value))


def mp2_energy(elements, xyz, spin=0, fitted=True):
    field = hartree_fock(elements, xyz, 'def2-tzvp', spin, fitted=fitted)
    if field.mol.nelectron == 1:
        return field.e_tot, field.e_tot
    frozen = sum(CORE[e] for e in elements)
    correlation = mp.MP2(field, frozen=frozen).kernel(with_t2=False)[0]
    return field.e_tot, field.e_tot + correlation


def thermal_log(s, temperature, pressure):
    """ln(q/N), with energies counted from the vibrational ground level."""
    kt = KB * temperature
    total = s['mass'].sum()
    result = 1.5 * np.log(total * kt / (2 * np.pi)) + np.log(kt / pressure)
    inertia = s['inertia']
    if len(s['mass']) == 2:
        result += np.log(2 * inertia[-1] * kt)
    else:
        result += 0.5 * np.log(np.pi * np.prod(2 * inertia * kt))
    result -= np.log(s['symmetry'])
    result -= np.log(-np.expm1(-s['freq'] / kt)).sum()
    if s['rotor']:
        result += 0.5 * np.log(2 * np.pi * s['rotor'] * kt)
    return result


def gibbs(s, temperature):
    return (s['mp2'] + s['freq'].sum() / 2
            - KB * temperature * thermal_log(s, temperature, BAR))


species = {}
for name, (elements, start, symmetry) in START.items():
    field, xyz = relax(elements, start)
    hf, mp2 = mp2_energy(elements, xyz)
    mass = field.mol.atom_mass_list(isotope_avg=True) * AMU
    centred = xyz - mass @ xyz / mass.sum()
    tensor = (np.eye(3) * (mass @ (centred**2).sum(axis=1))
              - (centred.T * mass) @ centred)
    freq = vibrations(field, xyz, mass)
    rotor = 0.0
    if name == 'AlH2CH3':
        soft = np.argmin(abs(freq))
        torsion = freq[soft]
        assert abs(torsion) * WAVENUMBER < 200
        freq = np.delete(freq, soft)
        axis = xyz[1] - xyz[0]
        axis /= np.linalg.norm(axis)
        distance2 = (np.cross(xyz - xyz[0], axis)**2).sum(axis=1)
        top1 = mass[2:4] @ distance2[2:4]
        top2 = mass[4:] @ distance2[4:]
        rotor = top1 * top2 / (top1 + top2)
    assert np.all(freq > 0), name
    species[name] = dict(xyz=xyz, hf=hf, mp2=mp2, symmetry=symmetry,
                         rotor=rotor, mass=mass, freq=freq,
                         inertia=np.linalg.eigvalsh(tensor))

# Open-shell references; the AlH2 fragment keeps its shape from AlH2Cl.
fragment = mp2_energy(['Al', 'H', 'H'], species['AlH2Cl']['xyz'][[0, 2, 3]],
                      spin=1, fitted=False)[1]
hydrogen = mp2_energy(['H'], [[0, 0, 0]], spin=1, fitted=False)[1]

# Density fitting against four-index integrals
hcl = species['HCl']
unfitted = mp2_energy(['Cl', 'H'], hcl['xyz'], fitted=False)[1]
fitting_error = KJ * (hcl['mp2'] - unfitted)
assert abs(fitting_error) < 1.0

# HCl frequency from energies alone, independent of the analytic Hessian
bond = np.linalg.norm(hcl['xyz'][1] - hcl['xyz'][0])
shift = 0.01
curve = [hartree_fock(['Cl', 'H'], [[0, 0, 0], [0, 0, bond + d]],
                      SMALL).e_tot for d in (-shift, 0, shift)]
reduced = np.prod(hcl['mass']) / hcl['mass'].sum()
finite_freq = np.sqrt((curve[0] - 2 * curve[1] + curve[2])
                      / shift**2 / reduced)
assert abs(finite_freq / hcl['freq'][0] - 1) < 0.005

# Complete HCl partition function from explicit quantum levels
kt = KB * T
j = np.arange(200)
rotation_sum = np.sum((2*j + 1) * np.exp(-j*(j + 1)
                                       / (2*hcl['inertia'][-1]*kt)))
vibration_sum = np.exp(-np.arange(100) * hcl['freq'][0] / kt).sum()
box = 300.0
n = np.arange(1, 20000)
box_sum = np.exp(-n**2 * np.pi**2
                 / (2 * hcl['mass'].sum() * box**2 * kt)).sum()
level_log = (3 * np.log(box_sum / box) + np.log(kt / BAR)
             + np.log(rotation_sum * vibration_sum))
# Classical rotation leaves an error near one percent; the box adds less.
assert abs(level_log - thermal_log(hcl, T, BAR)) < 0.03
rotor = species['AlH2CH3']['rotor']
m = np.arange(-200, 201)
assert abs(np.exp(-m**2 / (2 * rotor * kt)).sum()
           / np.sqrt(2 * np.pi * rotor * kt) - 1) < 1e-6


def reaction(ligand, function):
    byproduct = 'HCl' if ligand == 'Cl' else 'CH4'
    return KJ * (function(species['AlH2OH']) + function(species[byproduct])
                 - function(species['AlH2' + ligand])
                 - function(species['H2O']))


def balance(metal_compound, acid):
    return KJ * (fragment + species[acid]['mp2']
                 - species[metal_compound]['mp2'] - hydrogen)


result = {}
for ligand in ('Cl', 'CH3'):
    dg = reaction(ligand, lambda s: gibbs(s, T))
    above = reaction(ligand, lambda s: gibbs(s, T + 1)) / (T + 1)
    below = reaction(ligand, lambda s: gibbs(s, T - 1)) / (T - 1)
    result[ligand] = dict(
        hf=reaction(ligand, lambda s: s['hf']),
        e=reaction(ligand, lambda s: s['mp2']),
        h=-T**2 * (above - below) / 2, g=dg, K=np.exp(-dg / RT))
assert abs(result['Cl']['h']) < abs(result['CH3']['h'])
assert abs(result['Cl']['g']) < abs(result['CH3']['g'])
assert result['CH3']['g'] < result['Cl']['g'] - 10 * RT


def dose(K, theta):
    return theta + (-theta - np.log1p(-theta)) / K


def closed_fraction(K, supply):
    return brentq(lambda x: x*x - K*(1 - x)*(supply - x),
                  0, min(1.0, supply))


def pulsed_dose(K, target, pulse):
    """Equilibrate each small gas pulse separately, then discard its gas."""
    theta = supplied = 0.0
    while theta < target:
        change = brentq(lambda x: (theta + x)*x
                        - K*(1 - theta - x)*(pulse - x),
                        0, min(pulse, 1 - theta))
        theta += change
        supplied += pulse
    return supplied


# Equilibrium laws against direct minimization of the free energy
for K, supply in ((0.2, 1.0), (3.0, 1.0), (3.0, 4.0)):
    def exchange_energy(x):
        return (-x*np.log(K) + x*np.log(x) + (1-x)*np.log(1-x)
                + x*np.log(x/supply) + (supply-x)*np.log((supply-x)/supply))
    found = minimize_scalar(exchange_energy, bounds=(1e-9, 1 - 1e-9),
                            method='bounded', options={'xatol': 1e-10}).x
    ratio = found / (supply - found)
    assert abs(found - K / (K + ratio)) < 1e-5
    assert abs(found - closed_fraction(K, supply)) < 1e-5
for K, capacity in ((0.3, 2.0), (4.0, 0.5)):
    def release_energy(x):
        return (-x*np.log(K) + x*np.log(x) + (1-x)*np.log(1-x)
                + x*(np.log(x/capacity) - 1))
    found = minimize_scalar(release_energy, bounds=(1e-9, 1 - 1e-9),
                            method='bounded', options={'xatol': 1e-10}).x
    assert abs(found - K / (K + found/capacity)) < 1e-5

pulse_check = []
for K in (0.2, 1.0, 10.0):
    explicit = pulsed_dose(K, 0.99, 0.004)
    assert abs(explicit / dose(K, 0.99) - 1) < 0.01
    pulse_check.append((K, explicit, dose(K, 0.99)))
# The same explicit process, started from exchanged sites, tests back reaction
assert abs(pulsed_dose(1/5.0, 0.5, 0.001) / dose(1/5.0, 0.5) - 1) < 0.01

print(f'Temperature: {T:.0f} K; RT: {RT:.3f} kJ/mol')
for name, label in (('AlH2Cl', 'Al-Cl'), ('AlH2CH3', 'Al-C'),
                    ('AlH2OH', 'Al-O')):
    x = species[name]['xyz']
    print(f'{label} length: {np.linalg.norm(x[1]-x[0]):.3f} bohr')
for name, data in species.items():
    print(f'MP2 energy {name}: {data["mp2"]:.6f} hartree')
print(f'MP2 energy AlH2 fragment: {fragment:.6f} hartree')
print(f'Energy H atom: {hydrogen:.6f} hartree')
print(f'Density-fitting error, HCl: {fitting_error:.3f} kJ/mol')
print(f'HCl frequency, Hessian: {hcl["freq"][0]*WAVENUMBER:.1f} cm^-1')
print(f'HCl frequency, energies: {finite_freq*WAVENUMBER:.1f} cm^-1')
print(f'Methyl torsion (negative = imaginary): {torsion*WAVENUMBER:.1f} cm^-1')
for ligand, compound, acid in (('Cl', 'AlH2Cl', 'HCl'),
                               ('CH3', 'AlH2CH3', 'CH4'),
                               ('OH', 'AlH2OH', 'H2O')):
    print(f'Bond balance Al-X minus H-X, X={ligand}: '
          f'{balance(compound, acid):.1f} kJ/mol')
for ligand, v in result.items():
    print(f'{ligand}: HF dE {v["hf"]:.1f}, MP2 dE {v["e"]:.1f} kJ/mol')
    print(f'{ligand}: dH {v["h"]:.1f}, T*dS {v["h"]-v["g"]:.1f}, '
          f'dG {v["g"]:.1f} kJ/mol')
    print(f'{ligand}: K {v["K"]:.3e} (dimensionless)')
    # Stable expression for a very small unreacted fraction
    print(f'{ligand}: closed, one gas per site, unreacted '
          f'{1/(1+np.sqrt(v["K"])):.3e}')
    print(f'{ligand}: p(HX)/p(H2O) leaving 1% unreacted {v["K"]/99:.3e}')
    print(f'{ligand}: swept H2O dose for 99% {dose(v["K"], 0.99):.4f} per site')
    print(f'{ligand}: HX dose reversing 50% {dose(1/v["K"], 0.5):.3e} per site')
print(f'Ligand shift dG(Cl)-dG(CH3): '
      f'{result["Cl"]["g"]-result["CH3"]["g"]:.1f} kJ/mol')
print(f'K factor for 10 kJ/mol error: {np.exp(10/RT):.2f}')
for dg in (-20, -10, 0, 10, 20):
    K = np.exp(-dg / RT)
    print(f'Scan dG {dg:+d} kJ/mol: K {K:.4g}, closed theta '
          f'{closed_fraction(K, 1):.4f}, 99% dose {dose(K, 0.99):.3f} per site')
for K, explicit, formula in pulse_check:
    print(f'Pulse test K={K:g}: explicit {explicit:.3f}, '
          f'law {formula:.3f} per site')
for pressure, label in ((1.0, '1 bar'), (0.001, '1 mbar')):
    half = RT * thermal_log(hcl, T, pressure * BAR)
    unreacted = 1 / (1 + np.exp(half / RT))
    print(f'HCl release half-conversion energy at {label}: {half:.1f} kJ/mol')
    print(f'Thermoneutral release at {label}: unreacted {unreacted:.3e}')
    assert unreacted < 0.01
print('all good')
```

Output:

```
Temperature: 500 K; RT: 4.157 kJ/mol
Al-Cl length: 3.977 bohr
Al-C length: 3.738 bohr
Al-O length: 3.164 bohr
MP2 energy H2O: -76.312863 hartree
MP2 energy HCl: -460.294333 hartree
MP2 energy CH4: -40.399969 hartree
MP2 energy AlH2Cl: -702.923040 hartree
MP2 energy AlH2OH: -318.931861 hartree
MP2 energy AlH2CH3: -282.958180 hartree
MP2 energy AlH2 fragment: -243.093903 hartree
Energy H atom: -0.499810 hartree
Density-fitting error, HCl: 0.375 kJ/mol
HCl frequency, Hessian: 3133.6 cm^-1
HCl frequency, energies: 3133.7 cm^-1
Methyl torsion (negative = imaginary): 22.2 cm^-1
Bond balance Al-X minus H-X, X=Cl: 90.9 kJ/mol
Bond balance Al-X minus H-X, X=CH3: -94.2 kJ/mol
Bond balance Al-X minus H-X, X=OH: 65.4 kJ/mol
Cl: HF dE 29.4, MP2 dE 25.5 kJ/mol
Cl: dH 18.9, T*dS -1.0, dG 19.9 kJ/mol
Cl: K 8.305e-03 (dimensionless)
Cl: closed, one gas per site, unreacted 9.165e-01
Cl: p(HX)/p(H2O) leaving 1% unreacted 8.389e-05
Cl: swept H2O dose for 99% 436.2712 per site
Cl: HX dose reversing 50% 5.016e-01 per site
CH3: HF dE -163.8, MP2 dE -159.6 kJ/mol
CH3: dH -155.1, T*dS -7.9, dG -147.1 kJ/mol
CH3: K 2.357e+15 (dimensionless)
CH3: closed, one gas per site, unreacted 2.060e-08
CH3: p(HX)/p(H2O) leaving 1% unreacted 2.380e+13
CH3: swept H2O dose for 99% 0.9900 per site
CH3: HX dose reversing 50% 4.552e+14 per site
Ligand shift dG(Cl)-dG(CH3): 167.1 kJ/mol
K factor for 10 kJ/mol error: 11.08
Scan dG -20 kJ/mol: K 122.8, closed theta 0.9172, 99% dose 1.019 per site
Scan dG -10 kJ/mol: K 11.08, closed theta 0.7690, 99% dose 1.316 per site
Scan dG +0 kJ/mol: K 1, closed theta 0.5000, 99% dose 4.605 per site
Scan dG +10 kJ/mol: K 0.09023, closed theta 0.2310, 99% dose 41.058 per site
Scan dG +20 kJ/mol: K 0.008141, closed theta 0.0828, 99% dose 445.083 per site
Pulse test K=0.2: explicit 19.080, law 19.066 per site
Pulse test K=1: explicit 4.616, law 4.605 per site
Pulse test K=10: explicit 1.360, law 1.352 per site
HCl release half-conversion energy at 1 bar: 86.3 kJ/mol
Thermoneutral release at 1 bar: unreacted 9.664e-10
HCl release half-conversion energy at 1 mbar: 115.0 kJ/mol
Thermoneutral release at 1 mbar: unreacted 9.664e-13
all good
```
